\section*{Bragg-angle shift of a coherent film on silicon}

\section{Problem}

A crystalline film has been grown on a silicon wafer whose surface is a (001) plane. The film is coherent: its atomic rows continue those of the silicon, so that parallel to the surface both crystals have the same lattice spacing. Along the surface normal the film is free to choose its own spacing, and this is one per cent larger than silicon's. The film has the diamond structure, like silicon.

The wafer is examined with the copper K-alpha-1 X-ray line, of wavelength $\lambda=1.54059$~\AA, in the symmetric 004 reflection. Symmetric means that the incident and the diffracted beam make equal angles $\theta$ with the surface. Silicon's lattice parameter is $a=5.43102$~\AA.

\begin{enumerate}
\item Estimate by a scaling argument how far the film's Bragg angle lies from silicon's, and in which direction.
\item Find the shift without the small-shift approximation.
\item Compare the two results and account for their difference.
\item Repeat the calculation for the molybdenum K-alpha-1 line, $\lambda=0.70932$~\AA.
\item What does a measured shift say about the film, and what does it leave open?
\end{enumerate}

Assume that the film's (004) planes are parallel to silicon's and uniformly spaced. Treat the scattering as kinematic: each atom scatters the incident wave once, and the scattered waves are added. Neglect refraction at the surface and interference between waves from film and substrate. The subscripts S and F denote silicon and film, and $e=0.01$ is the fractional increase of the normal spacing,
\begin{equation}
d_F=(1+e)\,d_S .
\label{spacing}
\end{equation}

\section{First estimate by scaling}

\subsection{What the angle can depend on}

Let $z$ point along the outward surface normal and $x$ along the surface, in the plane of the two beams. The incident beam travels down towards the surface and the diffracted beam travels up from it, so their wave vectors are
\begin{align}
\mathbf k_{\rm in}&=\frac{2\pi}{\lambda}(\cos\theta,\,0,\,-\sin\theta),\\
\mathbf k_{\rm out}&=\frac{2\pi}{\lambda}(\cos\theta,\,0,\,+\sin\theta).
\end{align}
An atom at $\mathbf r$ receives the incident wave with phase $\mathbf k_{\rm in}\cdot\mathbf r$. Compared with an atom at the origin, its wave has a path to the distant detector that is shorter by the projection of $\mathbf r$ on the exit direction, which contributes $-\mathbf k_{\rm out}\cdot\mathbf r$. The total phase is $-\mathbf q\cdot\mathbf r$, with
\begin{equation}
\mathbf q=\mathbf k_{\rm out}-\mathbf k_{\rm in}=(0,\,0,\,q),\qquad q=\frac{4\pi\sin\theta}{\lambda}.
\label{q}
\end{equation}
The $x$ components have cancelled. The phase therefore depends on the height $z$ of the atom and not on its position in the plane, and the symmetric reflection responds to the normal spacing alone.

Two neighbouring atomic layers a distance $d$ apart differ in phase by $qd$. Film and silicon show the same reflection when this phase difference is the same in both. At fixed wavelength, equation~(\ref{q}) then requires
\begin{equation}
d\,\sin\theta=\text{constant}.
\label{scaling}
\end{equation}
If $d$ grows by one per cent, $\sin\theta$ must fall by about one per cent. The film's peak lies at the smaller angle.

\subsection{From the sine to the angle}

Differentiating equation~(\ref{scaling}) gives
\begin{equation}
\sin\theta\,{\rm d}d+d\cos\theta\,{\rm d}\theta=0 .
\end{equation}
Dividing by $d\cos\theta$ and solving for ${\rm d}\theta$,
\begin{equation}
{\rm d}\theta=-\tan\theta\,\frac{{\rm d}d}{d}.
\end{equation}
For a small fractional change $e$ the shift $\Delta\theta=\theta_F-\theta_S$ is therefore
\begin{equation}
\Delta\theta\approx-e\tan\theta_S\qquad\text{(in radians)}.
\label{linear}
\end{equation}
The factor $\tan\theta_S$ has a simple meaning. The sine must fall by the fraction $e$ of its value, that is, by the amount $e\sin\theta_S$, which grows with the angle. The slope of the sine curve, $\cos\theta_S$, falls with the angle, so that a given change of the sine needs a larger change of angle. The shift is the ratio of the two, $e\sin\theta_S/\cos\theta_S$.

\subsection{Silicon's angle and the estimate}

The diamond cell contains atoms at the four face-centred positions $(0,0,0)$, $(0,\tfrac12,\tfrac12)$, $(\tfrac12,0,\tfrac12)$, $(\tfrac12,\tfrac12,0)$, and four more displaced from these by $(\tfrac14,\tfrac14,\tfrac14)$, all in units of the cell edges. Their heights are $0$, $\tfrac14$, $\tfrac12$ and $\tfrac34$, with two atoms at each. The layers are thus equally spaced and equally filled, with
\begin{equation}
d_S=\frac a4=\frac{5.43102}{4}~\text{\AA}=1.35776~\text{\AA}.
\end{equation}
Neighbouring layers scatter in phase for the first time when $qd=2\pi$. Inserting $q$ from equation~(\ref{q}) gives $4\pi d\sin\theta/\lambda=2\pi$, which is Bragg's law,
\begin{equation}
2d\sin\theta=\lambda .
\label{bragg}
\end{equation}
For silicon,
\begin{equation}
\sin\theta_S=\frac{\lambda}{2d_S}=\frac{1.54059}{2\times1.35776}=0.56733,
\end{equation}
so that $\theta_S=34.5643^\circ$ and $\tan\theta_S=0.68894$. The estimate~(\ref{linear}) becomes
\begin{equation}
\Delta\theta\approx-0.01\times0.68894=-0.006889~\text{rad}=-0.3947^\circ .
\end{equation}

\section{Exact solution}

\subsection{Where the peak of a layered crystal lies}

The estimate used the condition $qd=2\pi$. To see that it marks the maximum of the scattered intensity, add the waves from $M$ equal layers at heights $0,d,2d,\ldots,(M-1)d$. Apart from a common factor the amplitude is
\begin{equation}
A=\sum_{m=0}^{M-1}{\rm e}^{-{\rm i}mqd}.
\end{equation}
Each term has modulus one, so $|A|$ cannot exceed $M$. It reaches $M$ when all terms are equal, that is, when $qd=2\pi n$ with integer $n$.

The integer $n$ is tied to the Miller index. A reflection $00l$ has $q=2\pi l/c$, where $c=4d$ is the height of the cell, so $qd=2\pi l/4$ and $l=4n$. The case $n=1$ is the 004 reflection. The next case, $n=2$, would require a sine twice as large, $2\times0.56733=1.13466$ for silicon, which no angle has. With the copper line, 004 is thus the only one of these strong reflections at a non-zero angle.

The factor common to all layers includes the scattering strength of the atoms, which varies slowly with angle. It is treated here as constant across the peak.

\subsection{The shift}

Bragg's law holds for each crystal with its own spacing:
\begin{equation}
2d_S\sin\theta_S=\lambda,\qquad 2d_F\sin\theta_F=\lambda .
\end{equation}
The right-hand sides are equal, so the left-hand sides are too. Dividing by $2d_F$ and using equation~(\ref{spacing}),
\begin{equation}
\sin\theta_F=\frac{d_S}{d_F}\sin\theta_S=\frac{\sin\theta_S}{1+e}.
\end{equation}
Taking the angle between $0$ and $90^\circ$ and subtracting $\theta_S$,
\begin{equation}
\Delta\theta=\arcsin\!\left(\frac{\sin\theta_S}{1+e}\right)-\theta_S .
\label{exact}
\end{equation}
Within the stated assumptions this holds for any $e$ for which the argument does not exceed one. The numbers are
\begin{align}
\sin\theta_F&=\frac{0.56733}{1.01}=0.56171,\qquad \theta_F=34.1744^\circ,\\
\Delta\theta&=34.1744^\circ-34.5643^\circ=-0.3899^\circ .
\end{align}
The film's 004 Bragg angle lies about $0.39^\circ$ below silicon's. A diffractometer often records the angle $2\theta$ between the incident and the diffracted beam; on that axis the separation is $-0.78^\circ$.

\subsection{A check from the atoms}

The result can be checked without Bragg's law. Atoms of equal scattering strength were placed at the positions of a diamond crystal 200 cells high, once with silicon's cell and once with the normal edge stretched by one per cent and the in-plane edge unchanged. The waves were summed atom by atom from the two wave vectors, and the strongest peak between $10^\circ$ and $50^\circ$ was located. The peaks lie at $34.5643^\circ$ and $34.1744^\circ$, and each agrees with the formula to within the tolerance of $10^{-5}$ degrees set for this test. The numerical output lists both peak positions.

\subsection{How thick the film must be}

A finite stack has a peak of finite width. Summing the geometric series gives
\begin{equation}
|A|^2=\left|\frac{1-{\rm e}^{-{\rm i}Mqd}}{1-{\rm e}^{-{\rm i}qd}}\right|^2=\frac{\sin^2(Mqd/2)}{\sin^2(qd/2)},
\end{equation}
because $|1-{\rm e}^{-{\rm i}\phi}|=2|\sin(\phi/2)|$. At the peak, $Mqd/2=\pi M$. The numerator next vanishes when $Mqd/2=\pi(M+1)$, where the denominator does not vanish for $M>1$. The first zero on the high-angle side is therefore at
\begin{equation}
q=\frac{2\pi}{d_F}\left(1+\frac1M\right).
\end{equation}
Silicon's peak is at $q=2\pi/d_S=(2\pi/d_F)(1+e)$. The two positions coincide when $M=1/e=100$, a film of about $100\times1.371~\text{\AA}\approx137$~\AA. The film must be several times thicker than this for its peak to stand clear of silicon's. In a thinner film the peaks overlap, the neglected interference with the substrate matters, and the position of a maximum can no longer be read directly as a spacing. The model crystal above has 800 layers, so its first zero is at a relative distance of $1/800$ in $\sin\theta$, or about $0.05^\circ$ from the peak, well inside the shift.

\section{Comparison of the two results}

\subsection{The origin of the difference}

The linear estimate, $-0.3947^\circ$, is larger in magnitude than the exact shift, $-0.3899^\circ$, by $0.0048^\circ$, or 1.2 per cent of the exact shift. The next term in the expansion accounts for this. Write $s=\sin\theta_S$. The sine changes by
\begin{equation}
\delta=\frac{s}{1+e}-s=-\frac{e\,s}{1+e}=-s\,(e-e^2+\cdots).
\end{equation}
The first two derivatives of $\arcsin s$ are $(1-s^2)^{-1/2}=1/\cos\theta_S$ and $s(1-s^2)^{-3/2}=\sin\theta_S/\cos^3\theta_S$. Taylor's formula then gives
\begin{equation}
\Delta\theta=\frac{\delta}{\cos\theta_S}+\frac{\delta^2}{2}\,\frac{\sin\theta_S}{\cos^3\theta_S}+\cdots .
\end{equation}
In the first term $\delta$ is needed to order $e^2$; in the second, $\delta^2=s^2e^2$ is enough. Since $s=\sin\theta_S$,
\begin{align}
\Delta\theta&=-(e-e^2)\tan\theta_S+\frac{e^2}{2}\tan^3\theta_S+\cdots\nonumber\\
&=-e\tan\theta_S+e^2\left(\tan\theta_S+\tfrac12\tan^3\theta_S\right)+\cdots .
\label{second}
\end{align}
The correction has two sources, both positive. The part $e^2\tan\theta_S$ arises because dividing by $1.01$ lowers the sine by slightly less than one per cent. The part with $\tan^3\theta_S$ comes from the curvature of the sine: it becomes steeper as the angle falls, so a smaller change of angle suffices.

Numerically the correction is
\begin{equation}
10^{-4}\left(0.68894+\tfrac12\times0.68894^3\right)=8.52\times10^{-5}~\text{rad}=0.0049^\circ .
\end{equation}
The sum of both terms is $-0.3898^\circ$, which differs from the exact shift by one unit in the last digit shown. That is the size expected of the omitted terms, which begin at order $e^3=10^{-6}$~rad, or about $10^{-4}$ degrees.

\subsection{When the estimate fails}

Dividing the correction in equation~(\ref{second}) by the magnitude of the linear term gives the relative error of the estimate to leading order,
\begin{equation}
e\left(1+\tfrac12\tan^2\theta_S\right).
\end{equation}
The estimate is good while this is small compared with one. At small angles the error is close to $e$ itself. Near $90^\circ$ the tangent grows without bound and the estimate breaks down, although for $e>0$ the exact formula still gives a finite answer. In the limiting case $\theta_S=90^\circ$, write $\theta_F=90^\circ-\varphi$. Then $\sin\theta_F=\cos\varphi=1/(1+e)$. For small $e$ this reads $1-\varphi^2/2\approx1-e$, so
\begin{equation}
\varphi\approx\sqrt{2e}=0.141~\text{rad}\approx8^\circ .
\end{equation}
The shift then grows as the square root of the spacing change instead of in proportion to it. A film with a smaller spacing than silicon's, $e<0$, would have no such reflection in this limit, since $\sin\theta_F$ would have to exceed one.

\subsection{The molybdenum line}

The spacing change does not fix the shift by itself, because $\theta_S$ depends on the wavelength. For the molybdenum line,
\begin{equation}
\sin\theta_S=\frac{0.70932}{2\times1.35776}=0.2612,\qquad \theta_S=15.14^\circ,\qquad \tan\theta_S=0.2706 .
\end{equation}
The linear estimate is $-0.002706$~rad, or $-0.155^\circ$. The exact formula places the film's peak at $14.99^\circ$ and gives a shift of $-0.1535^\circ$ before the angles are rounded. The same film thus shows well under half the shift found with copper radiation. The ratio of the two exact shifts, $0.1535/0.3899=0.394$, is close to the ratio of the tangents, $0.2706/0.6889=0.393$, as equation~(\ref{linear}) predicts. The figure of $0.39^\circ$ therefore belongs to the copper line.

\section{What a measured shift says about the film}

\subsection{The normal spacing}

In practice the shift is measured and the spacing is wanted. Solving $\sin\theta_F=\sin\theta_S/(1+e)$ for $e$, with $\theta_F=\theta_S+\Delta\theta$, gives
\begin{equation}
e=\frac{\sin\theta_S}{\sin(\theta_S+\Delta\theta)}-1 .
\end{equation}
A reading of $-0.39^\circ$ with the copper line returns $e=1.000$ per cent. The last two digits should not be trusted. A reading rounded to $0.01^\circ$ is uncertain by $0.005^\circ=8.7\times10^{-5}$~rad, and dividing by $\tan\theta_S$ turns this into an uncertainty of $0.013$ per cent in the spacing. The linear formula would give $0.006807/0.68894=0.988$ per cent, an error about as large as the rounding.

If the film's planes are tilted by a small angle $\tau$ in the plane of the beams, the sample must be turned by $\Delta\theta+\tau$ to pass from one peak to the other. After a half-turn of the wafer about silicon's normal the tilt has the opposite sign, and the separation is $\Delta\theta-\tau$. The mean of the two readings is $\Delta\theta$.

\subsection{The free lattice parameter}

One per cent is not the mismatch between silicon and the unstrained film. Let the free film be cubic with lattice parameter $a_0$, and define the mismatch $f=(a_0-a)/a$. Coherence forces the in-plane edge to $a$, so the in-plane strain is $\varepsilon_\parallel=(a-a_0)/a_0$. No force acts on the free surface, and the normal stress vanishes. In linear elasticity, with the cubic elastic constants $C_{11}$ and $C_{12}$,
\begin{equation}
C_{11}\varepsilon_\perp+2C_{12}\varepsilon_\parallel=0,\qquad \varepsilon_\perp=-D\,\varepsilon_\parallel,\qquad D=\frac{2C_{12}}{C_{11}} .
\end{equation}
The normal edge is $c=a_0(1+\varepsilon_\perp)=a_0+D(a_0-a)$. Subtracting $a$ and dividing by $a$,
\begin{equation}
e=\frac{c-a}{a}=(1+D)\,\frac{a_0-a}{a}=(1+D)f .
\end{equation}
For positive $D$ the mismatch is smaller than the measured $e$: squeezed in the plane, the film expands along the normal. With the round value $D=1$, for example, $e=1$ per cent would mean $f=0.5$ per cent.

A fully relaxed film, with $c=a_0$, would show the same 004 shift if its mismatch were one per cent. The symmetric reflection cannot tell the two films apart, because $\mathbf q$ has no in-plane component. To establish by diffraction that the film is coherent, one needs a reflection whose $\mathbf q$ has a component along the surface, so that the in-plane spacing enters the phase.

\section*{Computed values}
\begin{verbatim}
silicon lattice parameter: 5.43102 angstrom
copper K-alpha-1 wavelength: 1.54059 angstrom
relative increase of normal spacing: 1.00 per cent
silicon 004 spacing: 1.35776 angstrom
film 004 spacing: 1.37133 angstrom
sine of silicon angle: 0.56733
sine of film angle: 0.56171
silicon Bragg angle: 34.5643 degrees
film Bragg angle: 34.1744 degrees
shift of Bragg angle: -0.3899 degrees
shift on the two-theta axis: -0.7798 degrees
tangent of silicon angle: 0.68894
linear estimate: -0.006889 radian
linear estimate: -0.3947 degrees
second-order term: +0.0049 degrees
linear plus second-order: -0.3898 degrees
height of model crystal, silicon: 200 cells
silicon peak from atomic sum: 34.5643 degrees
film peak from atomic sum: 34.1744 degrees
shift from atomic sum: -0.3899 degrees
rounded shift used for inversion: -0.39 degrees
spacing increase inferred from it: 1.000 per cent
molybdenum K-alpha-1 wavelength: 0.70932 angstrom
silicon angle, molybdenum line: 15.1418 degrees
film angle, molybdenum line: 14.9884 degrees
shift, molybdenum line: -0.1535 degrees
\end{verbatim}
